# Shift current of a Rice-Mele chain from gauge-invariant link phases

## The situation

A uniformly illuminated ferroelectric can carry a direct current without a junction or an applied voltage. One contribution, the shift current, arises because an electron changes its mean position when it absorbs a photon. The formula for that displacement contains derivatives of the phases of the Bloch states, and a numerical diagonalizer returns those phases arbitrarily. This note gives a scheme in which the arbitrary phases cancel, and uses it to find what happens when the site-energy offset of a polar chain is reversed.

## Model and symmetry

The period is \(a\). Site A lies at 0 with energy \(+D\), site B at \(b\) with energy \(-D\). The real hopping is \(t_1\) across \(b\) and \(t_2\) across \(c=a-b\). The position operator is taken to be diagonal, each orbital sitting at its site, so dipole elements within an atom or between orbitals are left out. With the true site positions in the Bloch phases,

\[
H(k)=\begin{pmatrix}D&f\\ f^*&-D\end{pmatrix},\qquad f=t_1e^{ikb}+t_2e^{-ikc}.
\]

The energies are \(\pm\varepsilon\), with

\[
\varepsilon^2=D^2+t_1^2+t_2^2+2t_1t_2\cos ka .
\]

The lower band \(v\) is full, the upper band \(c\) is empty, and \(g=2\) counts spin. (As a band label, \(c\) appears only in states and subscripts.) Electrons are independent, have charge \(-e\), and respond at lowest order to \(E(t)=E_0\cos\omega t\) along the chain. The dc current of one chain is written \(J=\kappa(\omega)E_0^2\). In the convention \(J=2\sigma_2|E(\omega)|^2\) with \(|E(\omega)|=E_0/2\), this means \(\sigma_2=2\kappa\).

Exchanging the two site labels with the Pauli matrix \(\sigma_x\), and using \(f^*(k)=f(-k)\), gives

\[
\sigma_xH(k;D)\sigma_x=H(-k;-D).
\]

Reversing \(D\) is therefore inversion about the middle of a bond. A position shift contains one derivative with respect to \(k\) and changes sign; a transition probability does not. After summation over \(k\), \(\kappa\) is odd in \(D\) and the linear conductivity \(\sigma_1\) is even, for any \(b,t_1,t_2\) held fixed.

A ferroelectric does not switch by exchanging its chemical species. It reverses its distortion: \((t_1,t_2,b)\to(t_2,t_1,c)\) at fixed \(D\). This turns \(f(k)\) into \(f(-k)\), so it too reverses \(\kappa\) and preserves \(\sigma_1\). Hoppings and positions must change together.

## The shift of an excited electron

Write a packet in band \(n\) as \(\int dk\,C_n(k)e^{ikx}|u_n(k)\rangle\). Since \(xe^{ikx}=-i\partial_ke^{ikx}\), integration by parts makes the position operator \(i\partial_k\) acting on \(C_n|u_n\rangle\). For \(C_n=|C_n|e^{i\theta_n}\), the derivative of the modulus integrates to zero, and each \(k\) contributes the position

\[
x_n=A_n-\partial_k\theta_n,\qquad A_n=i\langle u_n|\partial_ku_n\rangle .
\]

The interband element of position is \(r_{cv}=i\langle u_c|\partial_ku_v\rangle\). The perturbation \(eEx\) gives an excited amplitude proportional to \(r_{cv}C_v\), so \(\theta_c=\theta_v+\arg r_{cv}+\text{const}\). The displacement is

\[
R=x_c-x_v=A_c-A_v-\partial_k\arg r_{cv}.
\]

If \(|u_n\rangle\to e^{i\chi_n}|u_n\rangle\), then \(A_n\to A_n-\chi_n'\) and \(\arg r_{cv}\to\arg r_{cv}+\chi_v-\chi_c\). The changes in \(R\) cancel.

Travel at the band velocity after excitation also moves charge, but here it cancels between \(k\) and \(-k\): time reversal makes the velocities opposite and the excitation rates equal.

## From one transition to the spectra

The resonant half of the cosine has amplitude \(E_0/2\), so the golden rule gives

\[
W_k=\frac{2\pi}{\hbar}\frac{e^2E_0^2}{4}|r_{cv}|^2\,\delta(2\varepsilon-\hbar\omega).
\]

Each transition moves charge \(-e\) by \(R\). The rate of change of dipole moment per unit length is the current,

\[
J=-eg\int\frac{dk}{2\pi}W_kR .
\]

Dividing by \(E_0^2\) gives

\[
\kappa=-\frac{ge^3}{4\hbar}\int dk\,|r_{cv}|^2R\,\delta(2\varepsilon-\hbar\omega).
\]

The absorbed power per length is \(\tfrac12\sigma_1E_0^2=\hbar\omega\,g\int(dk/2\pi)W_k\), hence

\[
\sigma_1=\frac{ge^2\omega}{2}\int dk\,|r_{cv}|^2\,\delta(2\varepsilon-\hbar\omega).
\]

The points \(\pm k\) share the same \(R\), so the ratio for a sharp resonance is \(R=-2\hbar\omega\kappa/(e\sigma_1)\).

These formulas count excitation only. Recombination through the reverse transition would displace the electron by \(-R\); shifts during relaxation and recombination are left out.

## Link phases

Differentiating \(H|u_v\rangle=E_v|u_v\rangle\) and projecting on \(\langle u_c|\) gives

\[
\langle u_c|\partial_ku_v\rangle=\frac{V_{cv}}{E_v-E_c},\qquad V_{cv}=\langle u_c|\partial_kH|u_v\rangle .
\]

Thus \(r_{cv}=-iV_{cv}/(2\varepsilon)\), and \(r_{cv}\) and \(V_{cv}\) have the same phase derivative. For neighbouring points \(k\) and \(k'=k+h\), form

\[
L=\langle c_k|c_{k'}\rangle\langle v_{k'}|v_k\rangle V_{cv}(k')V_{cv}^*(k).
\]

Each of the four states occurs once as a bra and once as a ket, so its arbitrary phase cancels at finite \(h\). To first order \(\langle c_k|c_{k'}\rangle=1-iA_ch\), with phase \(-A_ch\). The valence overlap runs backwards and has phase \(+A_vh\). The last two factors add \(h\,\partial_k\arg r_{cv}\). The sum is \(-Rh\), so

\[
R_{\rm link}=-\frac{\arg L}{h}.
\]

Exchanging \(k\) and \(k'\) conjugates \(L\). About the midpoint, \(\arg L\) is therefore odd in \(h\): its first correction is of order \(h^3\), and the error of \(R_{\rm link}\) is of order \(h^2\). Energies and \(|r_{cv}|^2\) are evaluated at the same midpoint.

```
input t1, t2, D, a, b, number of links N, width s
h = 2*pi/(a*N)
for the N+1 link ends from -pi/a to +pi/a:
    diagonalize H; store v, c and V = <c|dH/dk|v>
for each link j:
    L = <c[j]|c[j+1]> <v[j+1]|v[j]> V[j+1] conj(V[j])
    R[j] = -arg(L)/h
    diagonalize H at the midpoint
    gap[j] = Ec - Ev;  r2[j] = |<c|dH/dk|v>/gap[j]|^2
for each photon energy w:
    G[j] = normalized Gaussian of (w - gap[j]), width s
    kappa = -g e^3/(4 hbar) * h * sum(r2*R*G)
    sigma1 = g e^2/(2 hbar) * h * sum(gap*r2*G)
repeat with -D
```

The two ends of the zone are diagonalized separately. With true site positions, \(H(k+2\pi/a)\) equals \(H(k)\) only up to a unitary transformation, so copying the first eigenvectors to the last point would be wrong.

## A closed form for checking the links

Write \(H=\mathbf d\cdot\boldsymbol\sigma\), with \(d_x-id_y=f\), \(d_z=D\) and \(\mathbf n=\mathbf d/\varepsilon\). At a chosen \(k_0\), rotate the spin axes so that \(\mathbf n=\hat z\) and \(\mathbf n'=p\hat x\). With \(s=k-k_0\), \(n_x'=p+ms\) and \(n_y'=qs\) to first order. Near \(k_0\) one may take

\[
|c\rangle\simeq|\!\uparrow\rangle+\tfrac12(n_x+in_y)|\!\downarrow\rangle,\quad
|v\rangle\simeq|\!\downarrow\rangle-\tfrac12(n_x-in_y)|\!\uparrow\rangle .
\]

Both \(A_n\) vanish at \(k_0\), and \(r_{cv}=-\tfrac i2(n_x'-in_y')\) up to order \(s^2\). Its phase is \(-\pi/2-qs/p\), so \(R=q/p\), while \(|r_{cv}|^2=p^2/4\). Since \(\mathbf n\cdot(\mathbf n'\times\mathbf n'')=pq\), the results independent of the axes are

\[
|r_{cv}|^2=\tfrac14|\mathbf n'|^2,\qquad |r_{cv}|^2R=\tfrac14\mathbf n\cdot(\mathbf n'\times\mathbf n'').
\]

Derivatives of \(1/\varepsilon\) add to \(\mathbf n'\) a multiple of \(\mathbf d\), and to \(\mathbf n''\) multiples of \(\mathbf d\) and \(\mathbf d'\). They drop out of the triple product, which equals \(\mathbf d\cdot(\mathbf d'\times\mathbf d'')/\varepsilon^3\). Because \(D\) is constant, with \(z=d_x+id_y=f^*\),

\[
\mathbf d\cdot(\mathbf d'\times\mathbf d'')=D\,\mathrm{Im}(z'^*z'').
\]

Here

\[
z'^*=ibt_1e^{ikb}-ict_2e^{-ikc},\quad z''=-b^2t_1e^{-ikb}-c^2t_2e^{ikc}.
\]

Their product is

\[
-ib^3t_1^2+ic^3t_2^2-ibc^2t_1t_2e^{ika}+ib^2c\,t_1t_2e^{-ika}.
\]

Taking the imaginary part,

\[
|r_{cv}|^2R=\frac{D\,B}{4\varepsilon^3},\quad
B=c^3t_2^2-b^3t_1^2+t_1t_2bc(b-c)\cos ka .
\]

For the other weight, \(\mathbf d\cdot\mathbf d'=\varepsilon\varepsilon'\) gives \(|\mathbf n'|^2=(|\mathbf d'|^2-\varepsilon'^2)/\varepsilon^2\), so

\[
|r_{cv}|^2=\frac{b^2t_1^2+c^2t_2^2-2bct_1t_2\cos ka-\varepsilon'^2}{4\varepsilon^2}.
\]

The first expression is odd in \(D\), the second even. Each of the two resonant points contributes \(1/(2|\varepsilon'|)\) to the delta-function integral, so inside the absorption band

\[
\kappa=-\frac{ge^3}{4\hbar}\frac{|r_{cv}|^2R}{|\varepsilon'|},\qquad |\varepsilon'|=\frac{at_1t_2|\sin ka|}{\varepsilon}.
\]

Both band edges have an inverse-square-root singularity unless \(B\) vanishes there. At the gap edge, \(\cos ka=-1\) and

\[
B=(ct_2+bt_1)(c^2t_2-b^2t_1).
\]

The edge weight vanishes at \(t_1/t_2=(c/b)^2\), even though for \(b\ne c\) the chain remains polar. For B at mid-cell, \(b=c=a/2\), the bracket reduces to \(B=a^3(t_2^2-t_1^2)/8\).

## Worked example

The parameters are rough values in the regime of antimony sulphoiodide, SbSI, with Sb as site A and S as site B: \(a=0.41\) nm, \(b=0.195\) nm, \(c=0.215\) nm, \(t_1=0.80\) eV, \(t_2=0.60\) eV, \(D=0.95\) eV. Each chain occupies 0.21 nm², and the Gaussian width is 0.05 eV. Absorption runs from 1.94 to 3.38 eV.

At a photon energy of 2.3 eV, \(\varepsilon=1.15\) eV and

\[
\cos ka=\frac{1.3225-0.9025-0.64-0.36}{0.96}=-0.604 .
\]

The bracket is

\[
B=0.003578-0.004746+0.000243=-0.000925\ \mathrm{eV^2\,nm^3}.
\]

Then \(|r_{cv}|^2R=0.95B/(4\times1.15^3)=-1.44\times10^{-4}\) nm³ and \(|\varepsilon'|=0.136\) eV nm. With \(\hbar=0.658\) eV fs,

\[
\kappa=\frac{2}{4(0.658)}\frac{1.44\times10^{-4}}{0.136}
\simeq8.0\times10^{-4}\ \frac{e\,\mathrm{nm^2}}{\mathrm{fs\,V^2}} .
\]

Multiplying by \(1.602\times10^{-4}\) A per \(e\)/fs and dividing by 0.21 nm² gives 0.61 µA/V². The broadened link calculation gives 0.62 µA/V², and \(-0.62\) µA/V² after reversal of \(D\). The absorption coefficient, taken as \(\alpha=\sigma_1/(n\epsilon_0c_0)\) with \(\sigma_1\) per chain area, \(c_0\) the speed of light and a fixed index \(n=3.0\), is \(2.2\times10^5\) cm⁻¹ for both signs.

The shift is \(R=-0.016\) nm. Positive \(x\) points from A to B across the shorter bond, so the net displacement of the electron is from the low-energy site B towards the A across the short, strong bond, and the conventional current is positive. The direction is set by the sign of \(B\), in which lengths and hoppings compete, and not by distance alone: with the same positions and equal hoppings the electron moves towards the farther A.

The largest response is 1.80 µA/V² at 1.98 eV, or 3.60 µA/V² for \(\sigma_2\). This height is set by the assumed broadening, because the unbroadened edge diverges: halving the width to 0.025 eV raises the peak \(\kappa\) to 2.56 µA/V², while the value at 2.3 eV changes by less than 1%. Current and absorption have different spectra. Between 2.3 and 3.2 eV the absorption coefficient falls by a factor of eight, while \(\kappa\) dips from 0.62 to 0.43 near 2.85 eV and recovers to 0.56 µA/V². The shift grows as the transition strength falls: near the gap edge \(R=-0.009\) nm and \(|r_{cv}|=0.147\) nm, and near the zone centre \(R=-1.21\) nm and \(|r_{cv}|=0.008\) nm.

For 0.1 W/cm² inside a medium of index 3.0, \(E_0=5.01\) V/cm. The local current density at 2.3 eV is

\[
(0.619\times10^{-6})(501)^2=0.155\ \mathrm{A/m^2}=15.5\ \mathrm{\mu A/cm^2}.
\]

This is not the current of a thick sample, in which the light decays with depth.

## Tests of the scheme

Random eigenvector phases changed \(R\) by at most \(1.2\times10^{-14}\) nm. Against the closed form, the largest error of \(R\) was \(8.9\times10^{-4}\) nm with 200 links and \(2.25\times10^{-4}\) nm with 400, the factor of four expected at second order. Relative to the peak of each spectrum, reversing \(D\) violated the odd symmetry of \(\kappa\) by \(2.7\times10^{-14}\) and the even symmetry of \(\sigma_1\) by \(2.3\times10^{-16}\).

A separate calculation used neither the golden rule nor \(R\). The Schrödinger equation was solved with \(k\to k+eA(t)/\hbar\), where

\[
\frac{eA}{\hbar}=q_0e^{-t^2/2\tau^2}\sin\omega_0t,
\]

with \(q_0=0.004\) nm⁻¹, \(\tau=4\) fs and \(\hbar\omega_0=2.6\) eV. Averaging over the two signs of the field removes the linear polarization current. With \(\tilde E(\omega)=\int E(t)e^{i\omega t}dt\), the excitation probability is \(P_k=e^2|r_{cv}\tilde E(2\varepsilon/\hbar)|^2/\hbar^2\). The transported charge is \(-eg\int(dk/2\pi)P_kR\) and the absorbed energy per length is \(g\int(dk/2\pi)P_k\,2\varepsilon\). Comparison with the spectra gives

\[
Q=\frac2\pi\int_0^\infty d\omega\,\kappa|\tilde E|^2,\qquad
U=\frac1\pi\int_0^\infty d\omega\,\sigma_1|\tilde E|^2 .
\]

The dynamics gave \(Q=4.6663\times10^{-7}e\), against \(4.6667\times10^{-7}e\) from \(\kappa\). The energies were \(4.3366\times10^{-5}\) and \(4.3372\times10^{-5}\) eV/nm. Reversing \(D\) reversed \(Q\) and left \(U\) unchanged to the printed digits. This checks the sign and prefactor of \(\kappa\) as well as its symmetry.

## Cost, stability and failure modes

The scheme needs \(2N+1\) diagonalizations of \(2\times2\) matrices. Broadening at \(M\) photon energies costs of order \(NM\) operations. Three conditions control the grid.

- **Phase branch.** The principal argument is correct only for \(|R|h<\pi\). With 400 links, \(h=0.038\) nm⁻¹ and the zone-centre phase is about 0.05, which is safe.
- **Energy resolution.** Successive gaps should differ by no more than about the broadening: \(2|\varepsilon'|h\lesssim s\). At three times the broadening the error inside the band reaches about 20%, and at still wider spacing the spectrum breaks into separate peaks.
- **Vanishing matrix element.** At \(k=0\), \(|r_{cv}|=|bt_1-ct_2|/(2\varepsilon)\), and the closed form gives

\[
R(0)=-\frac{D(b^2t_1+c^2t_2)}{\varepsilon(bt_1-ct_2)} .
\]

As \(bt_1\to ct_2\), \(R\) diverges although \(|r_{cv}|^2R\) tends to zero. The phase then becomes ill-conditioned. A remedy is to compute the product directly from

\[
|r_{cv}|^2R\simeq-\frac{\mathrm{Im}\,L}{4\varepsilon_k\varepsilon_{k'}h}.
\]

Expanding \(L\) itself to first order in \(h\) gives \(\mathrm{Im}\,L=-|V_{cv}|^2Rh\), with \(|V_{cv}|^2=4\varepsilon^2|r_{cv}|^2\). This product stays smooth where \(V_{cv}\) vanishes, and no argument function is needed. It was not used for the numbers here. Neither form survives a closing gap, where the two bands cannot be separated.

An incomplete polar reversal is a modelling failure that grid refinement cannot reveal. Exchanging \(t_1\) and \(t_2\) while keeping \(b\) fixed changes \(B\) at the gap edge from \(-0.00077\) to \(+0.00409\) eV² nm³. Near this edge the current changes sign but is about five times larger. The largest value of \(|\kappa+\kappa_{\rm swapped}|\) is 4.2 times the original peak, where a true reversal would give zero.

## What the numbers mean for a real crystal

SbSI contains Sb-S chains along its polar axis, is ferroelectric below roughly room temperature, and has a gap near 2 eV. The model shares the polar chain and the approximate gap, but it has no phase transition and is not fitted to the bands of SbSI. Its absorption near the edge, \(8.7\times10^5\) cm⁻¹ at 2.0 eV, should not be taken as a material prediction. At that wavelength, 620 nm, it implies an extinction index \(\alpha\lambda/4\pi\simeq4.3\), larger than the fixed refractive index of 3.0 used in the conversion. The fixed index is rough inside the band as well. If 9 is taken as the low-frequency dielectric constant and the model's own interband response is included, the index at 2.3 eV is about 2, which raises \(\alpha\), and the current at fixed intensity, by roughly half.

The result is sensitive to the site positions. Moving B to mid-cell with the hoppings fixed raises \(\kappa\) at 2.3 eV by about 160%, and moving it the other way, to \(b=0.189\) nm, brings it to zero. The hopping ratio matters as much. Hoppings scaling as the inverse square of the bond length give exactly \(t_1/t_2=(c/b)^2=1.22\), where the edge weight vanishes. With \(t_1t_2=0.49\) eV², \(\kappa\) at 2.3 eV is then 0.11 µA/V², and it is \(-0.43\) µA/V² at \(t_1/t_2=1.1\). Neither the sign nor the edge peak is therefore a prediction for SbSI. A transverse hopping of 0.05 eV with opposite signs on A and B, represented by averaging over \(D+2t_\perp\cos q\), raises \(\kappa\) at 2.3 eV by 6% for one transverse direction and by 15% for two; equal signs shift both bands alike and change nothing. An isotropic estimate with dielectric constant 9 and reduced mass 0.46 electron masses gives a pair binding of 77 meV. That mass is the one along the chain. Heavier masses across the chains would raise the binding and stronger screening would lower it, so the number is only a scale. It is comparable with the 50 meV broadening, so electron-hole attraction can reshape the edge peak. A spin-orbit energy of roughly 0.4 eV is 0.21 of the gap; its effect on \(\kappa\) was not calculated. Thermal carriers at 280 K, with a factor \(3\times10^{-18}\), and saturation, with a light coupling of \(5\times10^{-8}\) eV, are negligible here.

The cancellation between \(k\) and \(-k\) can also fail. If scattering makes their excitation rates unequal, a ballistic current appears. For an assumed relaxation time of 10 fs, the electron and hole separate by 4.1 nm at 2.3 eV. A rate asymmetry of \(0.016/4.1\simeq0.4\%\), defined as the difference of the rates at \(k\) and \(-k\) divided by their sum, would then give a ballistic current as large as the shift current. The calculated \(\kappa\) is thus one contribution to a measured photocurrent, and at this photon energy it need not be the largest. Values at eight photon energies for both signs of \(D\) are in the numerical output.

## Values computed for the example and the checks

```
period a = 0.41 nm, b = 0.195 nm, c = 0.215 nm
t1 = 0.8 eV, t2 = 0.6 eV, offset D = 0.95 eV
area per chain = 0.21 nm^2, broadening = 0.05 eV
absorption band from 1.942 to 3.384 eV
random phases change R by at most 1.2e-14 nm
largest error of link R: 8.91e-04 nm (200 links)
largest error of link R: 2.25e-04 nm (400 links)
R at gap edge = -0.0092 nm, at zone centre = -1.2085 nm
|r_cv| at gap edge = 0.1468 nm, zone centre = 0.0080 nm
photon eV | kappa(+D) uA/V^2 | kappa(-D) uA/V^2 | alpha(+D) 1/cm | alpha(-D) 1/cm
1.8 | 0.0130 | -0.0130 | 6.830e+03 | 6.830e+03
1.9 | 0.7826 | -0.7826 | 4.075e+05 | 4.075e+05
2.0 | 1.7293 | -1.7293 | 8.694e+05 | 8.694e+05
2.3 | 0.6191 | -0.6191 | 2.199e+05 | 2.199e+05
2.6 | 0.4592 | -0.4592 | 1.073e+05 | 1.073e+05
2.9 | 0.4273 | -0.4273 | 5.687e+04 | 5.687e+04
3.2 | 0.5576 | -0.5576 | 2.740e+04 | 2.740e+04
3.4 | 0.6558 | -0.6558 | 7.632e+03 | 7.632e+03
largest |kappa|: 1.7996 uA/V^2 at 1.98 eV
same in convention sigma2 = 2 kappa: 3.5992 uA/V^2
relative failure of kappa(-D) = -kappa(D): 2.7e-14
relative failure of sigma1(-D) = sigma1(D): 2.3e-16
hoppings swapped, positions not: mismatch 4.224 of peak
hopping ratio t1/t2 = 1.3333; edge zero at 1.2156
sum rule, left/right = 1.00000000
pulse: centre 2.6 eV, tau = 4.0 fs, peak e*A/hbar = 0.004 1/nm
pulse charge, dynamics: +D 4.66631e-07 e, -D -4.66631e-07 e
pulse charge, from kappa: 4.66666e-07 e
pulse energy, dynamics: +D 4.33660e-05, -D 4.33660e-05 eV/nm
pulse energy, from sigma1: 4.33720e-05 eV/nm
at 2.3 eV: R = -0.0164 nm (links -0.0164 nm)
intensity 0.10 W/cm^2, index 3.0: E0 = 5.012 V/cm
local shift current density = 15.550 uA/cm^2
reduced mass = 0.458 m_e; pair binding = 77.0 meV (eps = 9.0)
thermal factor exp(-gap/2kT) at 280 K = 3.4e-18
transverse hopping 0.05 eV: kappa(2.3 eV) changes by 6.2 %
B at mid-cell instead of b: kappa(2.3 eV) changes by 161.5 %
spin-orbit 0.4 eV / gap = 0.206
light coupling e*E0*|r| = 4.71e-08 eV
electron-hole path in 10 fs = 4.144 nm; asymmetry equal to shift = 0.39 %
```
